# Closed State Equations for Networks of Equal Linear-Drift Memristors: a numerical check

```python
"""
Result under test: for equal linear-drift memristors, each in series with a
voltage source, Kirchhoff's laws can be eliminated to give
    dw/dt = (kappa/r) (I - chi Omega W)^(-1) Omega s .
w      doped fractions, W = diag(w); R = R_on w + R_off (1-w)
r      R_off/R_on;  chi = 1 - 1/r;  kappa = mobility/thickness^2
Omega  orthogonal projector on the loop space;  s  source voltages
Branches point so that positive current raises w and positive s drives it.
Reference road: node potentials and physical doped lengths, without Omega.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import root


def incidence(edges, n_nodes):
    matrix = np.zeros((n_nodes, len(edges)))
    for k, (start, end) in enumerate(edges):
        matrix[start, k] += 1
        matrix[end, k] -= 1
    return matrix


def projector(loops):
    return loops.T @ np.linalg.solve(loops @ loops.T, loops)


def nodal_currents(inc, resistance, source):
    """Currents from node potentials, node 0 grounded."""
    red = inc[1:]
    cond = 1 / resistance
    potential = np.linalg.solve((red * cond) @ red.T, -(red * cond) @ source)
    return cond * (red.T @ potential + source)


def projected_drive(omega, w, ratio, source):
    """R_off times the currents, from the projected equation (volts)."""
    kernel = np.eye(len(w)) - (1 - 1 / ratio) * omega * w
    return np.linalg.solve(kernel, omega @ source)


# ---------- random networks: currents, invertibility, polarity, gauge ------
rng = np.random.default_rng(7)
worst_current = 0.0
n_networks = 200
for trial in range(n_networks):
    n_nodes = int(rng.integers(3, 9))
    edges = [(int(rng.integers(0, j)), j) for j in range(1, n_nodes)]
    for _ in range(int(rng.integers(2, 9))):
        a, b = rng.choice(n_nodes, 2, replace=False)
        edges.append((int(a), int(b)))
    inc = incidence(edges, n_nodes)
    m = len(edges)
    tree, chords = inc[1:, :n_nodes - 1], inc[1:, n_nodes - 1:]
    loops = np.hstack([-np.linalg.solve(tree, chords).T,
                       np.eye(m - n_nodes + 1)])
    omega = projector(loops)
    assert np.allclose(omega, np.eye(m) - np.linalg.pinv(inc) @ inc,
                       atol=1e-10)
    ratio = 10 ** rng.uniform(0.1, 3)
    w = rng.uniform(0, 1, m)
    w[0], w[-1] = 0.0, 1.0
    source = rng.normal(size=m)
    resistance = w / ratio + (1 - w)          # in units of R_off
    direct = nodal_currents(inc, resistance, source)
    reduced = projected_drive(omega, w, ratio, source)
    error = np.max(abs(direct - reduced)) / np.max(abs(direct))
    worst_current = max(worst_current, error)
    kernel = np.eye(m) - (1 - 1 / ratio) * omega * w
    smallest = np.linalg.svd(kernel, compute_uv=False)[-1]
    assert smallest >= 1 / ratio - 1e-10
    # sources that are differences of node potentials drive no current
    shifted = source + inc.T @ rng.normal(size=n_nodes)
    assert np.allclose(nodal_currents(inc, resistance, shifted), direct,
                       rtol=1e-7, atol=1e-8 * np.max(abs(direct)))
    # devices mounted against the branch direction
    sign = rng.choice([-1.0, 1.0], m)
    flipped = projected_drive(sign[:, None] * omega * sign, w, ratio,
                              sign * source)
    assert np.allclose(flipped, sign * direct, rtol=1e-7,
                       atol=1e-8 * np.max(abs(direct)))
assert worst_current < 1e-8

# ---------- worked network: two triangles sharing one branch --------------
edges = [(0, 1), (1, 2), (2, 0), (2, 3), (3, 0)]
inc = incidence(edges, 4)
loops = np.array([[1, 1, 1, 0, 0], [0, 0, -1, 1, 1]], float)
omega = projector(loops)
assert np.allclose(inc @ loops.T, 0)
thickness = 10e-9                  # m
mobility = 1e-10 * 1e-4            # m^2/(V s)
r_on, r_off = 20e3, 100e3          # ohm
ratio = r_off / r_on
chi = 1 - 1 / ratio
kappa = mobility / thickness**2    # 1/(V s)
source = np.array([1.6, 0, 0, 0.8, 0])
w_start = np.array([0.20, 0.30, 0.40, 0.25, 0.35])
pulse = 15e-3                      # s


def resistances(w):
    return r_on * w + r_off * (1 - w)


def physical_rate(t, length_nm, shape=lambda t: 1.0):
    """Velocity of the doped fronts in nm/s from node potentials."""
    w = length_nm * 1e-9 / thickness
    current = nodal_currents(inc, resistances(w), source * shape(t))
    return mobility * r_on * current / thickness * 1e9


def closed_rate(t, w):
    return kappa / ratio * projected_drive(omega, w, ratio, source)


options = dict(method="DOP853", rtol=1e-11, atol=1e-12)
times = np.linspace(0, pulse, 301)
nm = thickness * 1e9
physical = solve_ivp(physical_rate, (0, pulse), w_start * nm,
                     t_eval=times, **options).y / nm
closed = solve_ivp(closed_rate, (0, pulse), w_start,
                   t_eval=times, **options).y
assert physical.min() > 0 and physical.max() < 1
trajectory_error = np.max(abs(physical - closed))
assert trajectory_error < 1e-8

# two integrals of the motion, checked on the physical trajectory
node_drift = np.max(abs(inc @ (physical - w_start[:, None])))
assert node_drift < 1e-8


def bent(w):
    return w - chi * w**2 / 2


flux_change = omega @ (bent(physical) - bent(w_start)[:, None])
flux_error = np.max(abs(flux_change
                        - kappa / ratio * np.outer(omega @ source, times)))
assert flux_error < 1e-8

# final state by root finding in the loop space, no time stepping
target = kappa / ratio * loops @ source * pulse
answer = root(lambda y: loops @ (bent(w_start + loops.T @ y) - bent(w_start))
              - target, np.zeros(2), tol=1e-12)
assert answer.success
w_root = w_start + loops.T @ answer.x
root_error = np.max(abs(w_root - physical[:, -1]))
assert root_error < 1e-8
jacobian = loops @ np.diag(1 - chi * w_root) @ loops.T
assert np.linalg.eigvalsh(jacobian)[0] > 0

# half-sine pulse with the same flux
half_sine = solve_ivp(
    lambda t, x: physical_rate(t, x,
                               lambda u: np.pi / 2 * np.sin(np.pi * u / pulse)),
    (0, pulse), w_start * nm, **options).y / nm
shape_error = np.max(abs(half_sine[:, -1] - physical[:, -1]))
middle_sine = solve_ivp(
    lambda t, x: physical_rate(t, x,
                               lambda u: np.pi / 2 * np.sin(np.pi * u / pulse)),
    (0, pulse / 4), w_start * nm, **options).y[:, -1] / nm
quarter_gap = np.max(abs(middle_sine - physical[:, 75]))
assert shape_error < 1e-8 and quarter_gap > 1e-3


# first arrival at a bound if the constant sources stay on
def bound_event(t, length_nm):
    w = length_nm / nm
    return min(w.min(), 1 - w.max())


bound_event.terminal = True
longer = solve_ivp(physical_rate, (0, 0.2), w_start * nm,
                   events=bound_event, max_step=1e-3, **options)
assert len(longer.t_events[0]) == 1
hit_time = longer.t_events[0][0]
hit_state = longer.y_events[0][0] / nm
hit_branch = int(np.argmin(np.minimum(hit_state, 1 - hit_state))) + 1

# unequal devices: general projected law holds, equal-device law does not
spread = 1 + 0.1 * np.array([1, -1, 1, -1, 0])
uneven = resistances(w_start) * spread
true_uneven = nodal_currents(inc, uneven, source)
general = np.linalg.solve(np.eye(5) - omega + omega * uneven, omega @ source)
assert np.allclose(general, true_uneven, rtol=1e-9, atol=1e-16)
start_current = projected_drive(omega, w_start, ratio, source) / r_off
spread_error = (np.max(abs(start_current - true_uneven))
                / np.max(abs(true_uneven)))
assert spread_error > 1e-3

# ---------- size of neglected effects (rough inputs) ----------------------
temperature = 300.0
charge_number = 2                  # doubly charged vacancy
hop = 0.3e-9                       # m
breakdown = 3.0                    # MV/cm
activation = 1.0                   # eV, too high for the mobility and hop used
area = (100e-9)**2                 # m^2
k_film, k_metal = 3.0, 50.0        # W/(m K)
barrier = 1.0                      # eV, free-electron mass
permittivity = 50.0                # relative
thermal_volt = const.k * temperature / const.e
currents = np.array([nodal_currents(inc, resistances(w), source)
                     for w in physical.T]).T
gap_field = np.max(abs(currents)) * r_off / thickness
hop_arg = charge_number * gap_field * hop / (2 * thermal_volt)
hop_factor = np.sinh(hop_arg) / hop_arg
doped_arg = hop_arg / ratio
doped_factor = np.sinh(doped_arg) / doped_arg
front_move = np.max(abs(physical[:, -1] - w_start)) * nm
front_blur = np.sqrt(2 * mobility * thermal_volt / charge_number
                     * pulse) * 1e9
power = np.max(currents**2 * resistances(physical))
radius = np.sqrt(area / np.pi)
heating = power / 2 * (thickness / (2 * k_film * area)
                       + 1 / (4 * radius * k_metal))
heat_factor = np.exp(activation * const.e / const.k
                     * (1 / temperature - 1 / (temperature + heating)))
gap = (1 - physical) * thickness
gap_volt = abs(currents) * r_off * (1 - physical)
assert gap_volt.max() < barrier    # range of the tunnelling estimate
decay = 4 * np.pi * gap * np.sqrt(2 * const.m_e) / const.h
low = (barrier - gap_volt / 2) * const.e
high = (barrier + gap_volt / 2) * const.e
tunnel = (const.e / (2 * np.pi * const.h * gap**2)
          * (low * np.exp(-decay * np.sqrt(low))
             - high * np.exp(-decay * np.sqrt(high)))) * area
tunnel_share = np.max(tunnel / abs(currents))
delay = r_off * permittivity * const.epsilon_0 * area / thickness


def row(values, digits=4):
    return " ".join(f"{v:.{digits}f}" for v in values)


print(f"film thickness {nm:.1f} nm; mobility {mobility*1e4:.1e} cm2/(V s)")
print(f"R_on {r_on/1e3:.0f} kOhm; R_off {r_off/1e3:.0f} kOhm")
print(f"ratio r {ratio:.1f}; chi {chi:.2f}; kappa {kappa:.1f} 1/(V s)")
print("branches (start, end):", edges)
print("8*Omega, row by row:")
for line in 8 * omega:
    print("  ", " ".join(f"{v:.0f}" for v in np.round(line) + 0.0))
print("sources s (V):", row(source, 2))
print("Omega s (V):", row(omega @ source, 3))
print("start currents (uA):", row(start_current * 1e6))
print("start rates dw/dt (1/s):", row(closed_rate(0, w_start)))
for index in (0, 100, 200, 300):
    print(f"w at {times[index]*1e3:.0f} ms:", row(physical[:, index]))
print("end currents (uA):", row(currents[:, -1] * 1e6))
print("loop displacements by root finding:", row(answer.x, 6))
print(f"first bound reached: {hit_time*1e3:.3f} ms, branch {hit_branch}")
print("w at that moment:", row(hit_state))
print(f"random networks tested: {n_networks}")
print(f"largest relative current error: {worst_current:.1e}")
print(f"closed vs physical trajectory, max dw: {trajectory_error:.1e}")
print(f"drift of B w: {node_drift:.1e}; flux law error: {flux_error:.1e}")
print(f"root finding vs trajectory, max dw: {root_error:.1e}")
print(f"half-sine vs constant, end, max dw: {shape_error:.1e}")
print(f"half-sine vs constant, quarter time, max dw: {quarter_gap:.4f}")
print("Neglected effects, rough inputs, linear drift, constant pulse:")
print(f"temperature {temperature:.0f} K; ion charge {charge_number} e; "
      f"hop {hop*1e9:.1f} nm")
print(f"cell side {np.sqrt(area)*1e9:.0f} nm; activation {activation:.1f} eV")
print(f"heat conductivity film {k_film:.0f}, metal {k_metal:.0f} W/(m K)")
print(f"tunnel barrier {barrier:.1f} eV; permittivity {permittivity:.0f}")
print(f"largest gap field {gap_field/1e8:.3f} MV/cm; "
      f"rough breakdown {breakdown:.0f} MV/cm")
print(f"hopping speed-up at linear-drift currents: gap {hop_factor:.3f}, doped {doped_factor:.4f}")
print(f"front moves {front_move:.2f} nm; diffusion blur {front_blur:.2f} nm")
print(f"largest power {power*1e6:.2f} uW; heating {heating:.2f} K")
print(f"mobility factor from heating (activation too high for this mobility): {heat_factor:.3f}")
print(f"thinnest gap {gap.min()*1e9:.2f} nm; "
      f"largest gap voltage {gap_volt.max():.3f} V")
print(f"largest tunnel share of current, zero-temperature formula: {tunnel_share:.1e}")
print(f"capacitive delay {delay*1e9:.3f} ns; pulse {pulse*1e3:.0f} ms")
print(f"10 percent device spread: current error {100*spread_error:.1f} "
      "percent of largest")
print("no test failed")
```

It prints:

```
film thickness 10.0 nm; mobility 1.0e-10 cm2/(V s)
R_on 20 kOhm; R_off 100 kOhm
ratio r 5.0; chi 0.80; kappa 100.0 1/(V s)
branches (start, end): [(0, 1), (1, 2), (2, 0), (2, 3), (3, 0)]
8*Omega, row by row:
   3 3 2 1 1
   3 3 2 1 1
   2 2 4 -2 -2
   1 1 -2 3 3
   1 1 -2 3 3
sources s (V): 1.60 0.00 0.00 0.80 0.00
Omega s (V): 0.700 0.700 0.200 0.500 0.500
start currents (uA): 8.9248 8.9248 2.5299 6.3949 6.3949
start rates dw/dt (1/s): 17.8496 17.8496 5.0597 12.7899 12.7899
w at 0 ms: 0.2000 0.3000 0.4000 0.2500 0.3500
w at 5 ms: 0.2932 0.3932 0.4266 0.3167 0.4167
w at 10 ms: 0.3961 0.4961 0.4562 0.3899 0.4899
w at 15 ms: 0.5125 0.6125 0.4903 0.4721 0.5721
end currents (uA): 12.5005 12.5005 3.7002 8.8003 8.8003
loop displacements by root finding: 0.312465 0.222130
first bound reached: 26.672 ms, branch 2
w at that moment: 0.9000 1.0000 0.6107 0.7393 0.8393
random networks tested: 200
largest relative current error: 2.4e-13
closed vs physical trajectory, max dw: 2.1e-12
drift of B w: 5.0e-16; flux law error: 2.1e-12
root finding vs trajectory, max dw: 1.6e-13
half-sine vs constant, end, max dw: 3.0e-12
half-sine vs constant, quarter time, max dw: 0.0292
Neglected effects, rough inputs, linear drift, constant pulse:
temperature 300 K; ion charge 2 e; hop 0.3 nm
cell side 100 nm; activation 1.0 eV
heat conductivity film 3, metal 50 W/(m K)
tunnel barrier 1.0 eV; permittivity 50
largest gap field 1.250 MV/cm; rough breakdown 3 MV/cm
hopping speed-up at linear-drift currents: gap 1.390, doped 1.0141
front moves 3.12 nm; diffusion blur 1.97 nm
largest power 9.22 uW; heating 1.18 K
mobility factor from heating (activation too high for this mobility): 1.163
thinnest gap 3.88 nm; largest gap voltage 0.714 V
largest tunnel share of current, zero-temperature formula: 2.4e-13
capacitive delay 0.044 ns; pulse 15 ms
10 percent device spread: current error 3.5 percent of largest
no test failed
```
